# Complete and constrained gas equilibrium in halide growth of gallium nitride

## The argument under review

The manuscript considers GaN growth from GaCl and NH3 near 1300 K. It minimizes the Gibbs energy over all its gases, including N2 and H2, and finds almost no ammonia. It then reasons that a hot gas must be close to this minimum, and that the calculated composition therefore decides whether GaN can grow.

Two questions are joined here. What composition has the lowest Gibbs energy? Can the gas reach it while it is in the reactor? I take them in turn, then ask what changes in the predicted growth when the second answer is respected.

## Bookkeeping

Take one mole of feed containing $a$ moles of NH3, $g$ of GaCl, $s$ of HCl, $h$ of H2 and $n_0$ of N2. The two reactions are

$$\mathrm{NH_3\rightleftharpoons \tfrac12N_2+\tfrac32H_2},\qquad
\mathrm{GaCl+NH_3\rightleftharpoons GaN(s)+HCl+H_2}.$$

Let $\xi$ moles of ammonia decompose and $x$ moles of GaN deposit. Negative $x$ means that a GaN seed, assumed present, is etched. Then

$$n_{\rm NH_3}=a-\xi-x,\quad n_{\rm GaCl}=g-x,\quad n_{\rm HCl}=s+x,$$

$$n_{\rm H_2}=h+\tfrac32\xi+x,\qquad n_{\rm N_2}=n_0+\tfrac12\xi.$$

Decomposition turns one gas molecule into two. Deposition consumes two and produces two. The total amount of gas is therefore $N=1+\xi$, whatever $x$ is. The gases are treated as ideal, GaN has unit activity, and liquid gallium is excluded.

The example uses $T=1300$ K, $P=760$ Torr, $a=0.20$, $g=0.005$, $s=0.00025$, $h=0.0025$ and $n_0=0.79225$. The small HCl content represents incomplete conversion in the gallium source.

## How much ammonia does complete equilibrium leave?

For an ideal gas of $M$ identical molecules, the partition function is $z^M/M!$. Its free energy gives the chemical potential $-kT\ln(z/M)$. With $V/M=kT/p$, and with energies measured from the vibrational ground state $\varepsilon_i$,

$$\mu_i=\varepsilon_i+kT\left[\phi_i+\ln\frac{p_i}{P^\circ}\right],$$

$$\phi_i=-\ln\left[\left(\frac{2\pi m_i kT}{h_{\rm P}^2}\right)^{3/2}\frac{kT}{P^\circ}\,q_{\rm rot}q_{\rm vib}\right].$$

Here $h_{\rm P}$ is Planck's constant and $P^\circ=1$ bar, or 750.06 Torr. Each harmonic mode of frequency $\nu$ contributes $1/(1-e^{-h_{\rm P}\nu/kT})$ to $q_{\rm vib}$. The classical rotational factor is $2IkT/(\sigma\hbar^2)$ for a linear molecule and $(\sqrt\pi/\sigma)\prod_j(2I_jkT/\hbar^2)^{1/2}$ for NH3, where $\sigma$ is the symmetry number.

For ammonia formation, $\mu_{\rm NH_3}=\frac12\mu_{\rm N_2}+\frac32\mu_{\rm H_2}$. Collecting the pressure terms on one side gives

$$\ln K_f=-\Delta\phi-\frac{\Delta\varepsilon}{kT},\qquad
K_f=\frac{p_{\rm NH_3}/P^\circ}{(p_{\rm N_2}/P^\circ)^{1/2}(p_{\rm H_2}/P^\circ)^{3/2}},$$

where $\Delta$ means the NH3 value minus half the N2 value and three halves of the H2 value.

The electronic energies are frozen-core CCSD(T)/cc-pVTZ values at fixed, rounded geometries, with rough vibrational wavenumbers. They give $\Delta\varepsilon=-0.317$ eV per NH3. Since $kT=0.1120$ eV, the energy contributes $+2.83$ to $\ln K_f$. The result $K_f=5.97\times10^{-5}$ has $\ln K_f=-9.73$, so the remaining contribution is $-12.55$. Binding favours ammonia, but the larger number of gas molecules on the N2 and H2 side outweighs it.

Now insert $p_i=n_iP/N$ in $K_f$. The numerator has one factor $P/N$ and the denominator has two, hence

$$n_{\rm NH_3}=K_f\frac{P}{P^\circ}\frac{n_{\rm H_2}^{3/2}n_{\rm N_2}^{1/2}}{N}.$$

If ammonia is a trace and $|x|\ll a$, then $\xi\simeq a$ and

$$n_{\rm NH_3}\simeq K_f\frac{P}{P^\circ}
\frac{(h+\frac32a)^{3/2}(n_0+\frac12a)^{1/2}}{1+a}.$$

With the numbers inserted,

$$n_{\rm NH_3}\simeq5.97\times10^{-5}\times1.0133\times
\frac{0.3025^{3/2}\times0.89225^{1/2}}{1.2}
=7.92\times10^{-6}.$$

Division by $a=0.20$ leaves 0.0040% of the ammonia fed. Solving both equilibria together gives the same value at this precision.

The calculated energy lacks corrections for basis-set incompleteness, core correlation and higher excitations, and the vibrations are harmonic. The basis error is the size that matters: an MP2 estimate lowers the formation energy by 0.07 eV from cc-pVTZ to cc-pVQZ and by about 0.10 eV on extrapolation, which raises $K_f$ to $1.1$–$1.5\times10^{-4}$. Quantum rotational sums lower $K_f$ by 3%. The digits of $K_f$ and of the trace pressures below therefore belong to this level of calculation and are good only to a factor of two or so. Raising or lowering the formation energy by 0.1 eV changes the residue to 0.0016% or 0.0097%. The measured formation energy at 0 K is roughly $-0.4$ eV, towards the second case. The manuscript's first conclusion survives: complete equilibrium nearly eliminates ammonia under these conditions.

## What does deposition equilibrium require?

Let $K$ be the equilibrium constant of the deposition reaction. Define the decomposed fraction $\alpha=\xi/a$ and the amounts before deposition,

$$A=a-\xi=a(1-\alpha),\qquad H=h+\tfrac32\alpha a.$$

The factors $P/N$ cancel, because two gases stand on each side:

$$K(g-x)(A-x)=(s+x)(H+x).$$

Expansion gives

$$KgA-K(g+A)x+Kx^2=sH+(s+H)x+x^2.$$

Bringing everything to the left,

$$(K-1)x^2-Bx+C=0,$$

$$B=K(g+A)+s+H,\qquad C=KgA-sH.$$

Which root is physical? For $A>-s$ and $H>s$ (a range that includes the slightly negative $A$ met below in complete equilibrium), all gas amounts are positive when $-s<x<\min(g,A)$. The left side of the quadratic is positive at the lower end of this interval and negative at the upper end. It must therefore cross zero with negative slope. At the two roots the slope is $2(K-1)x-B=\pm\sqrt{B^2-4(K-1)C}$, so the minus sign is the one required:

$$x=\frac{B-\sqrt{B^2-4(K-1)C}}{2(K-1)}.$$

Multiplying numerator and denominator by $B+\sqrt{B^2-4(K-1)C}$ turns the numerator into $4(K-1)C$. Hence

$$x=\frac{2C}{B+\sqrt{B^2-4(K-1)C}}.$$

This form is regular at $K=1$, where $x=C/B$. Since $B>0$ in this range when $g>s$, the sign of $C$ decides between growth and etching.

I use $K=1$ as a round model parameter, because the thermochemistry of solid GaN is uncertain. I also take $\alpha=0.03$, a rough value for a clean reactor; it is assumed, not calculated. Then $A=0.194$, $H=0.0115$, and

$$x=\frac{0.005\times0.194-0.00025\times0.0115}
{0.005+0.194+0.00025+0.0115}=0.00459.$$

The equilibrium yield is $x/g=92\%$ of the GaCl feed.

## The contradictory growth predictions

In complete equilibrium the same feed gives $x/g=-5.0\%$: the model predicts etching. The size of this number has a simple origin. The feed contains $s/g=5\%$ as much HCl as GaCl, and etching uses nearly all of it. Nitrogen released from the seed also passes through ammonia and decomposes, so $\xi$ can slightly exceed $a$ in this case.

The partial pressures show the contrast at fixed feed, temperature and total pressure:

| Gas | Complete (Torr) | $\alpha=0.03$ (Torr) |
|---|---:|---:|
| NH3 | 0.0050 | 143 |
| GaCl | 3.32 | 0.31 |
| HCl | 0.000087 | 3.66 |
| H2 | 192 | 12.2 |

Is the negative yield an accident of the HCl left in the feed? Set $s=0$. For $x\ll g$, the deposition condition becomes $Kg\,n_{\rm NH_3}\simeq x\,n_{\rm H_2}$, so

$$\frac{x}{g}\simeq K\frac{n_{\rm NH_3}}{n_{\rm H_2}}
=\frac{0.0050}{192}=2.6\times10^{-5}.$$

The sign is now positive, but the yield is 0.0026%. Removing HCl does not rescue the complete-equilibrium prediction.

Nor does a moderate change of $K$. At $K=0.01$, 0.1, 1, 10 and 100, the constrained model with $\alpha=0.03$ gives growth and complete equilibrium gives etching. The constrained yield itself is sensitive: it is 9.6% at $K=0.01$ and 99.9% at $K=100$. To reverse the complete-equilibrium sign, one needs $Kg\,n_{\rm NH_3}>s\,n_{\rm H_2}$. With the trace composition this means

$$K>\frac{0.00025\times0.3025}{0.005\times7.92\times10^{-6}}
\simeq1.9\times10^3.$$

This threshold scales as $1/K_f$. With the formation energy 0.1 eV lower it falls to about $8\times10^2$, still well above the values of $K$ tried.

## How much decomposition can growth tolerate?

The turning point follows from $C=0$:

$$Kga(1-\alpha_*)=s\left(h+\tfrac32\alpha_*a\right).$$

Collecting the terms in $\alpha_*$,

$$\alpha_*=\frac{Kga-sh}{a(Kg+\frac32s)}.$$

For $K=1$,

$$\alpha_*=\frac{0.001-0.000000625}{0.2(0.005+0.000375)}=0.930.$$

Growth in this model therefore stops well before ammonia is reduced to its equilibrium trace. The yields at $\alpha=0$, 0.1, 0.3 and 0.7 are 96%, 82%, 57% and 18%. At $\alpha=0.95$ the yield is $-1.4\%$.

Why is the loss so large at $\alpha=0.7$, when $A=0.06$ is still twelve times $g$? Decomposition removes a reactant and also creates a product, H2. The formula lets the two be changed one at a time. If ammonia were reduced to $A=0.06$ but hydrogen held at $h$, then

$$\frac{x}{g}=\frac{0.0003-0.000000625}{0.005\times0.06775}=88\%.$$

Raising $H$ from 0.0025 to 0.2125 then takes the yield from 88% to 18%. The split depends on the order: raising $H$ alone, at $A=0.20$, lowers the yield from 96% to 45%, and the loss of ammonia then takes it to 18%. Hydrogen has the larger effect on its own, and the two effects reinforce each other. In a useful limiting case, $s=0$ and $A,H\gg g$, so depositing GaN hardly changes the ammonia and hydrogen. Then $K(g-x)A\simeq xH$, and

$$\frac{x}{g}\simeq\frac{KA}{KA+H}.$$

Excess over GaCl is thus insufficient as a criterion; the ratio of ammonia to hydrogen matters too. For the same reason, replacing N2 carrier by H2 lowers the constrained yield when $\alpha$ and the other inputs are fixed.

## Can the gas reach the complete minimum?

Low Gibbs energy gives the direction of reaction, not its rate. Consider the scission $\mathrm{NH_3\to NH_2+H}$. Let collisions replenish molecules of internal energy $E$ at the rate $Zf_E$ per molecule, where $Z$ is the collision frequency and $f_E$ the thermal population. If $f'_E$ is the actual population and $k_E$ its dissociation rate, the steady state is

$$Zf_E=(Z+k_E)f'_E.$$

The reaction rate from this energy is

$$k_Ef'_E=Zf_E\frac{k_E}{Z+k_E}\leq Zf_E.$$

Summing over energies above the threshold $E_0$ gives the largest rate within this strong-collision model,

$$k=Z\,f(E>E_0).$$

For collisions with N2, $Z=\pi d^2(P/kT)\sqrt{8kT/\pi m_{\rm r}}$, where $m_{\rm r}$ is the reduced mass. An assumed diameter $d=0.35$ nm gives $Z=3.5\times10^9\ \mathrm{s^{-1}}$. The probability $f$ includes six quantum oscillators and three classical rotations. The same level of molecular calculation gives $E_0=4.49$ eV, and

$$k=1.6\times10^{-3}\ \mathrm{s^{-1}},\qquad k^{-1}\simeq630\ \mathrm{s}.$$

Dividing $k$ by $Z$ gives $f=4.5\times10^{-13}$. This is much larger than $e^{-E_0/kT}\simeq4\times10^{-18}$, because the energy can be distributed over the molecule in many ways. Even so, few collisions supply enough energy.

In a residence time of $t=5$ s the loss in this model is therefore at most

$$1-e^{-kt}=1-e^{-0.0079}=0.8\%.$$

A 10% loss needs $k=-\ln(0.9)/5=0.021\ \mathrm{s^{-1}}$, about 13 times this upper limit. Within the model it would require a threshold no higher than 4.16 eV, or radical reactions that multiply the initial loss by at least about 13. The value of $E_0$ is not converged in the basis: an MP2 estimate raises it by 0.08 eV at cc-pVQZ and by about 0.14 eV on extrapolation. That lowers $k$ to $0.6$–$0.8\times10^{-3}\ \mathrm{s^{-1}}$ and raises the factor of 13 to about 25–40, so the basis error makes the limit above too generous, not too tight.

The estimate concerns N–H scission followed by no chain. The barrier and the spin-change probability of the route to triplet NH and H2 have not been calculated. Its products lie 3.9 eV above NH3 at the same level of calculation, and about 4.1 eV after a basis-set correction. Both values are below the 4.16 eV threshold, so energetics alone do not exclude this route. It matters only if its barrier lies little above the products and the spin change is efficient. The calculation therefore supports slow homogeneous scission; it does not prove that every gas-phase route is slow.

## When would complete equilibrium become reasonable?

Walls can supply a faster route. Molecules strike unit area at the rate $n\bar v/4$, where $n$ is their number density and $\bar v$ their mean speed. A long cylinder of radius $R$ has wall area $2/R$ per unit volume. If a fraction $\gamma$ of impacts causes decomposition,

$$k_{\rm wall}=\gamma\frac{\bar v}{4}\frac2R=\frac{\gamma\bar v}{2R}.$$

This assumes that reaction is slow enough for diffusion to keep the gas radially uniform. At $R=25$ mm, a 10% loss in 5 s requires just $\gamma=8.3\times10^{-7}$. Slowness is therefore a property of the gas and its walls together.

At the other extreme, each wall impact destroys ammonia. The density then vanishes at $r=R$. The slowest radial solution of the diffusion equation is $J_0(jr/R)e^{-t/\tau}$, where $j$ is the first zero of $J_0$. Substitution gives

$$\tau=\frac{R^2}{j^2D}.$$

With the hard-sphere diffusion coefficient $D$ for the same collision diameter, $\tau=0.49$ s. If all the gas stays for five seconds, about ten such times pass and this mode falls to roughly $e^{-10}$ of its initial value. In laminar flow with the same mean residence time, gas near the axis leaves sooner. For a parabolic profile, neglecting axial diffusion and gas expansion, the decay time is 0.78 s and 0.14% of the ammonia survives, about 35 times the equilibrium residue. The decomposed fraction is still far above $\alpha_*$. With strongly catalytic walls along the whole hot path, complete equilibrium can therefore give the right sign for growth, though not necessarily the residual ammonia level. Its failure is conditional.

## Relation to a real reactor

The temperature, pressure and feed are rough typical values for atmospheric-pressure halide growth of GaN, and a few per cent of ammonia decomposition is a rough figure for clean quartz surroundings. Hot metal or extensive GaN deposits may change it. Raising $\alpha$ from 0.03 to 0.10 lowers the model yield from 92% to 82%. Real reactors also break the assumption that all the gas equilibrates with the growing crystal. If one tenth of the GaCl reaches the substrate, the yield there cannot exceed one tenth of the feed, whatever the equilibrium yield. The 92% is a thermodynamic limit for the stated constraint, not a growth rate or a predicted substrate yield.

GaCl3 was omitted from the balances. For an assumed formation constant of 0.01 Torr$^{-1}$ for $\mathrm{GaCl+2HCl\rightleftharpoons GaCl_3+H_2}$, the constrained gas has

$$\frac{p_{\rm GaCl_3}}{p_{\rm GaCl}}=
\frac{0.01\times3.66^2}{12.2}\simeq1.1\%.$$

For that constant the omission is small here. It should be reconsidered in cooler or more HCl-rich gas.

## Revision requested

The manuscript should keep its complete-equilibrium calculation as a statement about the lowest Gibbs energy within the phases it includes. To call this the final state of a closed system, it must also allow liquid gallium, because GaN may decompose to liquid gallium and N2 at this temperature. For the growth prediction it should hold $\xi=\alpha a$ fixed while minimizing the Gibbs energy with respect to $x$. This retains deposition equilibrium but removes the unjustified assumption that ammonia decomposition has finished. The value of $\alpha$ should come from a measurement or a kinetic model that includes the actual hot surfaces, and the yield should be reported over its uncertainty and that of $K$. The numerical output gives the values for the present example.

## Values computed for the example and the checks

```
Temperature: 1300 K
Total pressure: 760 Torr
Standard pressure: 750.06 Torr
Feed mole fraction NH3: 0.2
Feed mole fraction GaCl: 0.005
Feed mole fraction HCl: 0.00025
Feed mole fraction H2: 0.0025
Feed mole fraction N2: 0.79225
Assumed deposition constant K: 1
Assumed decomposed fraction alpha: 0.03
NH3 formation energy at 0 K: -0.31661 eV per NH3
NH3 formation enthalpy at 1300 K: -0.49953 eV per NH3
NH3 formation constant Kf: 5.9662e-05
NH3 left at complete equilibrium: 0.0039602 % of feed
NH3 left, trace formula: 0.0039585 % of feed
NH3 left if formation energy is 0.1 eV higher: 0.001622 %
NH3 left if formation energy is 0.1 eV lower: 0.0096685 %
NH3 pressure, complete / constrained: 0.0050153 / 143.09 Torr
GaCl pressure, complete / constrained: 3.3242 / 0.31052 Torr
HCl pressure, complete / constrained: 8.7007e-05 / 3.6557 Torr
H2 pressure, complete / constrained: 191.62 / 12.155 Torr
N2 pressure, complete / constrained: 565.05 / 600.79 Torr
GaN yield, complete equilibrium: -4.9973 % of GaCl feed
GaN yield, complete equilibrium without feed HCl: 0.0026175 %
GaN yield at alpha 0: 96.209 % of GaCl feed
GaN yield at alpha 0.03: 91.779 % of GaCl feed
GaN yield at alpha 0.1: 81.917 % of GaCl feed
GaN yield at alpha 0.3: 56.94 % of GaCl feed
GaN yield at alpha 0.7: 17.777 % of GaCl feed
GaN yield at alpha 0.95: -1.4451 % of GaCl feed
Alpha where growth turns to etching: 0.92965
Constrained GaN yield for K 0.01: 9.6023 %
Constrained GaN yield for K 100: 99.908 %
N-H dissociation energy at 0 K: 4.4932 eV
Assumed collision diameter: 0.35 nm
Collision frequency: 3.5027e+09 1/s
Gas-phase decomposition rate: 0.0015783 1/s
Gas-phase decomposition lifetime: 633.61 s
Residence time: 5 s
Gas-phase NH3 loss in residence time: 0.78603 %
Threshold energy for 10% gas-phase loss: 4.1565 eV
Chain amplification needed for 10% loss: 13.351
Reactor radius: 25 mm
Wall reaction probability for 10% loss: 8.2867e-07
Diffusion time to a perfectly reactive wall: 0.49446 s
Assumed GaCl3 formation constant: 0.01 1/Torr
GaCl3 to GaCl ratio, constrained gas: 1.0995 %
```
